# The l-type doubling constant of a linear triatomic, evaluated for OCS: test program

```python
"""
Result under test: l-type doubling of a linear triatomic with one bending quantum.
  splitting = q J(J+1)
  q = (2 B^2 / (hbar w2)) * (1 + 4 w2^2 sum_s zeta_s^2 / (w_s^2 - w2^2))
B = hbar^2/(2 I): rotational constant as an energy; I: equilibrium moment of inertia
w2, w_s: angular harmonic frequencies of the bend and of the two stretches
zeta_s: Coriolis constant coupling the bend to stretch s
Positive q: the component bending in the plane of rotation is the lower one.
OCS data come from density-fitted frozen-core MP2/cc-pVTZ energies.
The formula is compared with diagonalization of the rotation-vibration Hamiltonian
in which the inverse moment of inertia is held at its equilibrium value 1/I.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
hbar, h, c = const.hbar, const.h, const.c
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
mass_u = np.array([15.9949146, 12.0, 31.9720712])   # O, C, S isotopic masses
mass = mass_u * const.atomic_mass


# ---------- electronic energies (hartree, coordinates in bohr) ----------
last_density = None


def energy(coords):
    global last_density
    mol = gto.M(atom=[[s, tuple(x)] for s, x in zip("OCS", coords)],
                unit="Bohr", basis="cc-pvtz", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel(dm0=last_density)
    assert mf.converged
    last_density = np.asarray(mf.make_rdm1())
    correlation = mp.MP2(mf, frozen=7).kernel()[0]
    return float(mf.e_tot + correlation)


def bent(r_co, r_cs, angle):
    """Carbon at the origin; angle is the deviation from linearity."""
    return np.array([[r_co * np.sin(angle), 0, -r_co * np.cos(angle)],
                     [0, 0, 0], [0, 0, r_cs]])


# Polynomial through nine linear geometries gives minimum and force constants.
start = np.array([1.165, 1.565]) * 1e-10 / bohr
step = 0.04
grid = np.array([(0, 0), (1, 0), (-1, 0), (2, 0), (0, 1), (0, -1),
                 (0, 2), (1, 1), (-1, -1)], float)


def monomials(u, v):
    return np.array([1, u, v, u*u, v*v, u*v, u**3, v**3, u*u*v + u*v*v])


values = np.array([energy(bent(*(start + step * p), 0.0)) for p in grid])
offset = values[0]
coef = np.linalg.solve(np.array([monomials(*p) for p in grid]), values - offset)


def slope_and_curvature(u, v):
    _, cu, cv, cuu, cvv, cuv, cu3, cv3, cm = coef
    grad = np.array([cu + 2*cuu*u + cuv*v + 3*cu3*u*u + cm*(2*u*v + v*v),
                     cv + 2*cvv*v + cuv*u + 3*cv3*v*v + cm*(u*u + 2*u*v)])
    mixed = cuv + 2*cm*(u + v)
    hess = np.array([[2*cuu + 6*cu3*u + 2*cm*v, mixed],
                     [mixed, 2*cvv + 6*cv3*v + 2*cm*u]])
    return grad, hess


point = np.zeros(2)
for _ in range(20):
    grad, hess = slope_and_curvature(*point)
    point = point - np.linalg.solve(hess, grad)
grad, hess = slope_and_curvature(*point)
assert np.max(np.abs(grad)) < 1e-12 and np.max(np.abs(point)) < 1.5
r_eq = start + step * point
e_min = energy(bent(*r_eq, 0.0))
assert abs(e_min - offset - coef @ monomials(*point)) < 2e-6
stretch_force = hess / step**2 * hartree / bohr**2      # N/m

# Bending constant, with the quartic term removed by two amplitudes.
k_small, k_large = [2 * (energy(bent(*r_eq, d)) - e_min) / d**2
                    for d in (0.08, 0.16)]
k_bend = (4 * k_small - k_large) / 3 * hartree          # J/rad^2

# ---------- normal modes and rotational constant, SI ----------
r_co, r_cs = r_eq * bohr
z = np.array([0.0, r_co, r_co + r_cs])
z -= mass @ z / mass.sum()
inertia = mass @ z**2
B = hbar**2 / (2 * inertia)
bonds = np.array([[-1.0, 1.0, 0.0], [0.0, -1.0, 1.0]])
weighted = bonds.T @ stretch_force @ bonds / np.sqrt(np.outer(mass, mass))
eigenvalues, axial_modes = np.linalg.eigh(weighted)
assert abs(eigenvalues[0]) < 1e-9 * eigenvalues[2]
w_s = np.sqrt(eigenvalues[1:])
l_s = axial_modes[:, 1:]
bend_row = np.array([1 / r_co, -1 / r_co - 1 / r_cs, 1 / r_cs])
l_2 = bend_row / np.sqrt(mass)
w2 = np.sqrt(k_bend) * np.linalg.norm(l_2)
l_2 /= np.linalg.norm(l_2)
zeta = l_s.T @ l_2
assert abs(l_2 @ (np.sqrt(mass) * z)) < 1e-10 * np.sqrt(inertia)
assert abs(np.sum(zeta**2) - 1) < 1e-9

# Energy along the Cartesian bending mode must follow w2^2 Q^2 / 2.
shift = l_2 / np.sqrt(mass)
Q = 0.05 / (bend_row @ shift)
coords = np.zeros((3, 3))
coords[:, 0] = shift * Q / bohr
coords[:, 2] = z / bohr
mode_energy = (energy(coords) - e_min) * hartree
mode_ratio = mode_energy / (0.5 * w2**2 * Q**2)
assert abs(mode_ratio - 1) < 0.01

# Vibrational angular momentum from atomic motion against its zeta form.
rng = np.random.default_rng(3)
Qs, Vs = rng.normal(size=(2, 2))
Qa, Va = rng.normal(size=2)
x_disp, x_vel = l_2 * Qa / np.sqrt(mass), l_2 * Va / np.sqrt(mass)
z_disp, z_vel = l_s @ Qs / np.sqrt(mass), l_s @ Vs / np.sqrt(mass)
direct = np.sum(mass * (z_disp * x_vel - x_disp * z_vel))
assert abs(direct - zeta @ (Qs * Va - Qa * Vs)) < 1e-10


# ---------- derived formula and independent diagonalization ----------
def q_formula(b, bend, stretches, zetas):
    """b and bend in one energy unit, stretches in the same unit."""
    total = np.sum(zetas**2 / (stretches**2 - bend**2))
    return 2 * b**2 / bend * (1 + 4 * bend**2 * total)


def doublet(J, b, ws, zs, cubic=(0, 0), mu_slope=(0, 0)):
    """Energies in units of hbar*w2; returns (signed splitting, mean energy).
    The sign is plus if the level with J along the bend direction is higher."""
    nb, ns = 5, 4
    dims = [2 * J + 1, nb, nb, ns, ns]

    def embed(op, slot):
        out = sp.identity(1, format="csr")
        for i, d in enumerate(dims):
            out = sp.kron(out, op if i == slot else sp.identity(d), format="csr")
        return out

    def lower(n):
        return sp.diags(np.sqrt(np.arange(1.0, n)), 1)

    def position(a):
        return (a + a.conj().T) / np.sqrt(2)

    def momentum(a):
        return -1j * (a - a.conj().T) / np.sqrt(2)

    k = np.arange(-J, J)
    # In the molecular frame Jx - i Jy raises k.
    up = embed(sp.diags(np.sqrt(J * (J + 1.0) - k * (k + 1)), -1), 0)
    Jx, Jy = (up + up.T) / 2, 1j * (up - up.T) / 2
    plus, minus = embed(lower(nb), 1), embed(lower(nb), 2)
    ax, ay = (plus + minus) / np.sqrt(2), 1j * (plus - minus) / np.sqrt(2)
    qx, qy, px, py = position(ax), position(ay), momentum(ax), momentum(ay)
    pix, piy = 0 * Jx, 0 * Jx
    size = int(np.prod(dims))
    mu = sp.identity(size, format="csr")
    label = np.indices(dims).reshape(5, -1)
    H = sp.diags(label[1] + label[2] + 1 + ws[0] * (label[3] + 0.5)
                 + ws[1] * (label[4] + 0.5)).tocsr()
    for s in range(2):
        a = embed(lower(ns), 3 + s)
        qs, ps, root = position(a), momentum(a), np.sqrt(ws[s])
        pix = pix + zs[s] * (qy @ ps * root - qs @ py / root)
        piy = piy + zs[s] * (qs @ px / root - qx @ ps * root)
        mu = mu - mu_slope[s] * qs
        H = H + cubic[s] * qs @ (qx @ qx + qy @ qy)
    for rot in (Jx - pix, Jy - piy):
        H = H + b * rot @ mu @ rot
    H = H.tocsr()
    allowed = label[0] - J == label[1] - label[2]
    keep, rest = np.flatnonzero(allowed), np.flatnonzero(~allowed)
    assert abs(H[keep][:, rest]).max() < 1e-12
    E, vec = np.linalg.eigh(H[keep][:, keep].toarray())
    sub = label[:, keep]
    rows = (sub[1] + sub[2] == 1) & (sub[3] == 0) & (sub[4] == 0)
    weight = np.sum(np.abs(vec[rows])**2, axis=0)
    pair = np.argsort(weight)[-2:]
    assert np.min(weight[pair]) > 0.9
    along = Jx @ qx + Jy @ qy
    W = (along @ along).tocsr()[keep][:, keep].toarray()
    w = [np.real(vec[:, i].conj() @ W @ vec[:, i]) for i in pair]
    high, low = (pair[0], pair[1]) if w[0] > w[1] else (pair[1], pair[0])
    return E[high] - E[low], (E[high] + E[low]) / 2


q = q_formula(B, hbar * w2, hbar * w_s, zeta)
b_red, ws_red, q_red = B / (hbar * w2), w_s / w2, q / (hbar * w2)
split = {J: doublet(J, b_red, ws_red, zeta) for J in (1, 2)}
for J in split:
    assert abs(split[J][0] / (q_red * J * (J + 1)) - 1) < 0.01

# The remaining deviation must shrink with B/(hbar w2).
dev = abs(split[1][0] / (2 * q_red) - 1)
dev4 = abs(doublet(1, 4 * b_red, ws_red, zeta)[0] / (32 * q_red) - 1)
assert dev < 0.5 * dev4

# Model with one stretch below the bend: the doublet order reverses.
model_w, model_z, model_b = np.array([0.6, 1.9]), np.sqrt([0.5, 0.5]), 1e-4
model_q = q_formula(model_b, 1.0, model_w, model_z)
model_num = doublet(1, model_b, model_w, model_z)[0] / 2
assert model_q < 0 and abs(model_num / model_q - 1) < 0.01

# Cubic coupling with variable inverse inertia moves the mean far more than the
# splitting. The cubic constants are test values, not those of OCS.
a_s = 2 * l_s.T @ (np.sqrt(mass) * z)
mu_slope = a_s * np.sqrt(hbar / w_s) / inertia
cubic = 0.03 * np.sign(a_s)
anh = {J: doublet(J, b_red, ws_red, zeta, cubic, mu_slope) for J in (1, 2)}
ref = {J: doublet(J, b_red, ws_red, zeta, (0, 0), mu_slope) for J in (1, 2)}
mean_change = ((anh[2][1] - anh[1][1]) - (ref[2][1] - ref[1][1])) / 4 / q_red
split_change = (anh[1][0] - ref[1][0]) / 2 / q_red
assert abs(mean_change) > 0.5 and abs(split_change) < 0.05

# ---------- printed numbers ----------
wavenumber = 1 / (2 * np.pi * c * 100)
terms = 4 * w2**2 * zeta**2 / (w_s**2 - w2**2)
print("OCS, density-fitted frozen-core MP2/cc-pVTZ")
print("masses O, C, S (u):", *[f"{m:.7f}" for m in mass_u])
print(f"r(CO) = {r_co*1e10:.4f} angstrom")
print(f"r(CS) = {r_cs*1e10:.4f} angstrom")
print(f"force constant CO = {stretch_force[0, 0]:.1f} N/m")
print(f"force constant CS = {stretch_force[1, 1]:.1f} N/m")
print(f"stretch-stretch constant = {stretch_force[0, 1]:.1f} N/m")
print(f"bending constant = {k_bend:.4e} J/rad^2")
print(f"moment of inertia = {inertia:.5e} kg m^2")
print(f"B = {B:.5e} J")
print(f"B/h = {B/h/1e6:.2f} MHz")
print(f"bend w2 = {w2:.5e} rad/s")
print(f"bend wavenumber = {w2*wavenumber:.1f} cm^-1")
for name, w, zt, t in zip(("lower", "upper"), w_s, zeta, terms):
    print(f"{name} stretch w = {w:.5e} rad/s")
    print(f"{name} stretch wavenumber = {w*wavenumber:.1f} cm^-1")
    print(f"{name} stretch zeta^2 = {zt**2:.5f}")
    print(f"{name} stretch term in bracket = {t:.5f}")
print(f"sum of zeta^2 = {np.sum(zeta**2):.8f}")
print(f"bracket = {1+terms.sum():.5f}")
print(f"B/(hbar w2) = {b_red:.4e}")
print(f"2B^2/(hbar w2)/h = {2*B**2/(hbar*w2)/h/1e6:.4f} MHz")
print(f"q = {q:.5e} J")
print(f"q/h = {q/h/1e6:.4f} MHz")
print(f"q/(hc) = {q/(h*c*100):.4e} cm^-1")
for J in (1, 2, 3):
    print(f"formula splitting J={J}: {q*J*(J+1)/h/1e6:.3f} MHz")
for J in (1, 2):
    print(f"diagonalized splitting J={J}: {split[J][0]*hbar*w2/h/1e6:.3f} MHz")
print(f"relative deviation at B, J=1 = {dev:.2e}")
print(f"relative deviation at 4B, J=1 = {dev4:.2e}")
print(f"bend-mode energy / harmonic value = {mode_ratio:.5f}")
print("model: w2=1, stretches 0.6 and 1.9, zeta^2=0.5 each, B=1e-4")
print(f"model q, formula = {model_q:.5e} (units of hbar w2)")
print(f"model q, diagonalized = {model_num:.5e} (units of hbar w2)")
print(f"cubic test constants = {abs(cubic[0]):.3f} (units of hbar w2)")
print(f"cubic test: change of mean B / q = {mean_change:.4f}")
print(f"cubic test: change of splitting constant / q = {split_change:.5f}")
print("done: every assertion held")
```

Running it gives:

```
OCS, density-fitted frozen-core MP2/cc-pVTZ
masses O, C, S (u): 15.9949146 12.0000000 31.9720712
r(CO) = 1.1683 angstrom
r(CS) = 1.5660 angstrom
force constant CO = 1560.7 N/m
force constant CS = 801.2 N/m
stretch-stretch constant = 73.4 N/m
bending constant = 6.5987e-19 J/rad^2
moment of inertia = 1.39176e-45 kg m^2
B = 3.99539e-24 J
B/h = 6029.80 MHz
bend w2 = 9.86099e+13 rad/s
bend wavenumber = 523.5 cm^-1
lower stretch w = 1.67698e+14 rad/s
lower stretch wavenumber = 890.3 cm^-1
lower stretch zeta^2 = 0.02508
lower stretch term in bracket = 0.05302
upper stretch w = 3.96100e+14 rad/s
upper stretch wavenumber = 2102.8 cm^-1
upper stretch zeta^2 = 0.97492
upper stretch term in bracket = 0.25766
sum of zeta^2 = 1.00000000
bracket = 1.31068
B/(hbar w2) = 3.8420e-04
2B^2/(hbar w2)/h = 4.6333 MHz
q = 4.02390e-27 J
q/h = 6.0728 MHz
q/(hc) = 2.0257e-04 cm^-1
formula splitting J=1: 12.146 MHz
formula splitting J=2: 36.437 MHz
formula splitting J=3: 72.874 MHz
diagonalized splitting J=1: 12.122 MHz
diagonalized splitting J=2: 36.366 MHz
relative deviation at B, J=1 = 1.96e-03
relative deviation at 4B, J=1 = 7.75e-03
bend-mode energy / harmonic value = 1.00262
model: w2=1, stretches 0.6 and 1.9, zeta^2=0.5 each, B=1e-4
model q, formula = -2.71743e-08 (units of hbar w2)
model q, diagonalized = -2.71761e-08 (units of hbar w2)
cubic test constants = 0.030 (units of hbar w2)
cubic test: change of mean B / q = 1.5339
cubic test: change of splitting constant / q = 0.00443
done: every assertion held
```
